# Why a direct contact-to-contact hop leaves meta-benzene's transmission zero intact: test program

```python
# Result under test: in a six-site benzene ring with leads on atoms 1 and 3,
# a direct hopping tau between atoms 1 and 3 leaves the transmission zero at
# E = 0 intact, because tau enters the numerator of the Green function G31
# only as tau * Delta(E), and Delta(0) = 0.
# Symbols: E energy from the site energy; h neighbour hopping; tau added hop;
# Delta determinant of (E - H) for atoms 2, 4, 5, 6; N numerator of G31;
# gamma level width from a lead; T transmission; psi amplitudes on atoms.
# Leads are semi-infinite chains (hopping lead_hop) joined by hopping link.
import numpy as np
import sympy as sp
from scipy import constants
from scipy.optimize import brentq

# ---------- symbolic tests, determinants taken from their definition --------
E, h, tau, s1, s3 = sp.symbols("E h tau s1 s3")


def symbolic_matrix(extra_pair):
    m = E * sp.eye(6)
    for i in range(6):
        j = (i + 1) % 6
        m[i, j] = m[j, i] = -h
    a, b = extra_pair
    m[a, b] = m[b, a] = -tau
    return m


def determinant(m):
    return sp.expand(m.det(method="berkowitz"))


full = symbolic_matrix((0, 2))
numerator = determinant(full.minor_submatrix(2, 0))
rest = [1, 3, 4, 5]
delta = determinant(full.extract(rest, rest))
assert sp.expand(delta - E**2 * (E**2 - 2 * h**2)) == 0
assert sp.expand(numerator - numerator.subs(tau, 0) - tau * delta) == 0
two_paths = h**2 * E * (E**2 - 2 * h**2) + h**4 * E
assert sp.expand(numerator.subs(tau, 0) - two_paths) == 0
assert numerator.subs(E, 0) == 0
dressed = full - sp.diag(s1, 0, s3, 0, 0, 0)
assert sp.expand(determinant(dressed).subs(E, 0) + 4 * h**6) == 0
other = determinant(symbolic_matrix((3, 5)).minor_submatrix(2, 0))
assert sp.expand(other.subs(E, 0) + 2 * h**4 * tau) == 0

# ---------- numerical model (energies in eV) --------------------------------
hop, direct, gamma, lead_hop = -2.5, -0.3, 0.5, -5.0
link = -np.sqrt(gamma * abs(lead_hop) / 2)
META_PAIRS = [(i, (i + 2) % 6) for i in range(6)]


def ring(pairs=(), value=0.0, site=None):
    m = np.zeros((6, 6))
    for i in range(6):
        j = (i + 1) % 6
        m[i, j] = m[j, i] = hop
    for a, b in pairs:
        m[a, b] = m[b, a] = value
    if site is not None:
        m += np.diag(site)
    return m


def scatter(ham, energy, out=2, bypass=0.0):
    """Solve for atom amplitudes, reflection r and transmission t."""
    k = np.arccos(energy / (2 * lead_hop))
    a = np.zeros((8, 8), complex)
    b = np.zeros(8, complex)
    a[:6, :6] = energy * np.eye(6) - ham
    a[0, 6] = -link
    b[0] = link
    a[out, 7] = -link
    a[6, 0] = -link
    a[6, 6] = lead_hop * np.exp(-1j * k)
    a[6, 7] = -bypass
    b[6] = -lead_hop * np.exp(1j * k)
    a[7, out] = -link
    a[7, 7] = lead_hop * np.exp(-1j * k)
    a[7, 6] = -bypass
    b[7] = bypass
    x = np.linalg.solve(a, b)
    assert abs(abs(x[6])**2 + abs(x[7])**2 - 1) < 1e-9
    return x[:6], abs(x[7])**2


def trans(ham, energy, **options):
    return scatter(ham, energy, **options)[1]


def minor(energy, ham):
    a = energy * np.eye(6) - ham
    return np.linalg.det(np.delete(np.delete(a, 2, 0), 0, 1))


def mid_gap(ham):
    levels = np.linalg.eigvalsh(ham)
    return (levels[2] + levels[3]) / 2


plain = ring()
bridged = ring([(0, 2)], direct)

# Green-function transmission formula against the scattering solution
for energy in (-3.1, -0.7, 0.4, 1.9):
    k = np.arccos(energy / (2 * lead_hop))
    sigma = link**2 * np.exp(1j * k) / lead_hop
    a = energy * np.eye(6) - bridged - np.diag([sigma, 0, sigma, 0, 0, 0])
    g31 = np.linalg.inv(a)[2, 0]
    formula = (2 * sigma.imag)**2 * abs(g31)**2
    assert abs(formula - trans(bridged, energy)) < 1e-9

# zero at the band centre for weak and very strong direct hopping
for value in (0.0, -0.3, 0.3, -2.5, 10.0):
    assert trans(ring([(0, 2)], value), 0.0) < 1e-24
psi, t_centre = scatter(bridged, 0.0)
assert max(abs(psi[[0, 2, 4]])) < 1e-12
assert abs(psi[1] + link / hop) < 1e-12
assert abs(psi[1] + psi[3]) < 1e-12

# leading law near the zero, independent of the direct hopping
small = 0.01
law = gamma**2 / (16 * hop**4)
for ham in (plain, bridged):
    assert abs(trans(ham, small) / (law * small**2) - 1) < 0.01

# indirect coupling between contact atoms after eliminating the other four
inner = small * np.eye(4) - bridged[np.ix_(rest, rest)]
indirect = bridged[0, rest] @ np.linalg.solve(inner, bridged[rest, 2])
assert abs(indirect / (hop**2 / (2 * small)) - 1) < 1e-3

# outer zeros: present at +-|h| without the direct hop, moved by it
edge = abs(hop)
t_edge_plain, t_edge_bridged = trans(plain, edge), trans(bridged, edge)
assert t_edge_plain < 1e-15 and t_edge_bridged > 0.5
low_zero = brentq(minor, -3.0, -2.0, args=(bridged,))
high_zero = brentq(minor, 2.0, 3.0, args=(bridged,))
cubic = np.roots([direct, hop**2, -2 * direct * hop**2, -hop**4])
for root in (low_zero, high_zero):
    assert min(abs(cubic - root)) < 1e-7
    assert trans(bridged, root) < 1e-12

# same hop placed between atoms 4 and 6
elsewhere = ring([(3, 5)], direct)
t_elsewhere = trans(elsewhere, 0.0)
assert t_elsewhere > 1e-6
t_para = trans(plain, 0.0, out=3)

# ---------- effects neglected by the model ----------------------------------
# Parameters are illustrative, so shifts of the zero are not predictions for
# real benzene. Fitting an orthogonal six-site ring to its LDA pi levels gives
# a meta hopping of about +0.19 eV, opposite in sign to the value used here,
# and a para hopping; the zero then lies below the site energy, not above it.
temperature = 300.0
kt = constants.k * temperature / constants.e
grid = np.linspace(-20 * kt, 20 * kt, 2001)
weight = 1 / (4 * kt * np.cosh(grid / (2 * kt))**2)
values = np.array([trans(bridged, e) for e in grid])
thermal = np.sum(values * weight) * (grid[1] - grid[0])
assert abs(thermal / (law * np.pi**2 * kt**2 / 3) - 1) < 0.02
quantum = 2 * constants.e**2 / constants.h

all_meta = ring(META_PAIRS, direct)
meta_zero = brentq(minor, -1.0, 1.0, args=(all_meta,))
assert abs(meta_zero + 2 * direct) < 0.02
assert trans(all_meta, meta_zero) < 1e-15

repulsion = 5.0
site = np.zeros(6)
for _ in range(400):
    vectors = np.linalg.eigh(ring([(0, 2)], direct, site))[1]
    charge = 2 * np.sum(vectors[:, :3]**2, axis=1)
    target = repulsion * (charge - 1) / 2
    change = np.max(abs(target - site))
    site = site + 0.4 * (target - site)
assert change < 1e-10
charged = ring([(0, 2)], direct, site)
charged_zero = brentq(minor, -1.0, 1.0, args=(charged,))
assert abs(charged_zero - (site[3] + site[5] - site[1])) < 0.01

bypass = -0.01
t_bypass = trans(bridged, 0.0, bypass=bypass)
x = bypass / lead_hop
assert abs(t_bypass / (4 * x**2 / (1 + x**2)**2) - 1) < 1e-8

# ---------- output ----------------------------------------------------------
print(f"neighbour hopping h = {hop:.2f} eV")
print(f"direct hopping tau = {direct:.2f} eV")
print(f"level width gamma at E=0 = {gamma:.2f} eV")
print(f"lead hopping = {lead_hop:.2f} eV")
print(f"lead-atom hopping = {link:.4f} eV")
print(f"T(0), tau on = {t_centre:.1e} (rounding level)")
print(f"T(0), para, tau off = {t_para:.3e}")
print("amplitudes at E=0, tau on, unit incoming wave:")
for i in range(6):
    print(f"  |psi| atom {i + 1} = {abs(psi[i]):.4f}")
print(f"psi2 = {psi[1].real:.4f}, psi4 = {psi[3].real:.4f}")
print(f"law: T/E^2 = {law:.3e} per eV^2")
for e in (0.01, 0.1, 0.5):
    print(f"T({e} eV): tau off {trans(plain, e):.3e},"
          f" on {trans(bridged, e):.3e}")
print(f"indirect coupling at 0.01 eV = {indirect:.1f} eV")
print(f"T(2.5 eV), tau off = {t_edge_plain:.1e} (rounding level)")
print(f"T(2.5 eV), tau on = {t_edge_bridged:.3f}")
print(f"outer zeros, tau on = {low_zero:.3f}, {high_zero:.3f} eV")
print(f"mid-gap, tau on = {mid_gap(bridged):.4f} eV")
print(f"T(0), hop on atoms 4-6 instead = {t_elsewhere:.3e}")
print("neglected effects (illustrative parameters):")
print(f"temperature = {temperature:.0f} K, kT = {kt:.5f} eV")
print(f"thermally averaged conductance = {thermal:.3e} of 2e^2/h")
print(f"thermally averaged conductance = {thermal * quantum * 1e9:.4f} nS")
print(f"all meta hops: zero at {meta_zero:.3f} eV")
print(f"all meta hops: mid-gap at {mid_gap(all_meta):.3f} eV")
print(f"all meta hops: T(0) = {trans(all_meta, 0.0):.3e}")
print(f"on-site repulsion U = {repulsion:.1f} eV")
for i in range(6):
    print(f"  atom {i + 1}: electrons {charge[i]:.4f},"
          f" shift {site[i]:.4f} eV")
print(f"charge shifts: zero at {charged_zero:.4f} eV")
print(f"charge shifts: T(0) = {trans(charged, 0.0):.3e}")
print(f"lead-to-lead hop = {bypass * 1000:.0f} meV")
print(f"lead-to-lead hop: T(0) = {t_bypass:.3e}")
print("PASS")
```

It prints:

```
neighbour hopping h = -2.50 eV
direct hopping tau = -0.30 eV
level width gamma at E=0 = 0.50 eV
lead hopping = -5.00 eV
lead-atom hopping = -1.1180 eV
T(0), tau on = 0.0e+00 (rounding level)
T(0), para, tau off = 9.950e-03
amplitudes at E=0, tau on, unit incoming wave:
  |psi| atom 1 = 0.0000
  |psi| atom 2 = 0.4472
  |psi| atom 3 = 0.0000
  |psi| atom 4 = 0.4472
  |psi| atom 5 = 0.0000
  |psi| atom 6 = 0.4472
psi2 = -0.4472, psi4 = 0.4472
law: T/E^2 = 4.000e-04 per eV^2
T(0.01 eV): tau off 4.000e-08, on 3.991e-08
T(0.1 eV): tau off 4.015e-06, on 3.920e-06
T(0.5 eV): tau off 1.100e-04, on 9.711e-05
indirect coupling at 0.01 eV = 312.5 eV
T(2.5 eV), tau off = 0.0e+00 (rounding level)
T(2.5 eV), tau on = 0.965
outer zeros, tau on = -2.637, 2.337 eV
mid-gap, tau on = 0.0474 eV
T(0), hop on atoms 4-6 instead = 1.440e-04
neglected effects (illustrative parameters):
temperature = 300 K, kT = 0.02585 eV
thermally averaged conductance = 8.827e-07 of 2e^2/h
thermally averaged conductance = 0.0684 nS
all meta hops: zero at 0.619 eV
all meta hops: mid-gap at 0.300 eV
all meta hops: T(0) = 1.482e-04
on-site repulsion U = 5.0 eV
  atom 1: electrons 0.9925, shift -0.0187 eV
  atom 2: electrons 0.9713, shift -0.0716 eV
  atom 3: electrons 0.9925, shift -0.0187 eV
  atom 4: electrons 1.0198, shift 0.0494 eV
  atom 5: electrons 1.0041, shift 0.0101 eV
  atom 6: electrons 1.0198, shift 0.0494 eV
charge shifts: zero at 0.1738 eV
charge shifts: T(0) = 1.168e-05
lead-to-lead hop = -10 meV
lead-to-lead hop: T(0) = 1.600e-05
PASS
```
